# Freezing-point change in a multicomponent melt: which atoms count?

A crystal of a model semiconductor Q grows at fixed pressure from a melt holding three solutes, A, D and E. They enter as the compounds QA$_2$, QD and Q$_3$E, which dissolve completely into single atoms. The charge is 100 mol of pure Q plus the amounts $n_i$ tabulated below.

The assumed melting point of Q is $T_m=$ 1700 K, and its assumed enthalpy of fusion is $\Delta H_f=$ 50 kJ/mol. Superscripts $l$ and $s$ mean liquid and solid, $x_i$ is an atom fraction, and a positive $T_m-T_{liq}$ is a lowering of the liquidus.

Each solute obeys Henry's law in both phases:

$$\mu_i=G_i+RT\ln(\gamma_{i0}x_i).$$

Here $G_i$ is the molar Gibbs energy of pure $i$ as a liquid or in the crystal structure of Q, and $\gamma_{i0}$ is its activity coefficient at infinite dilution. Equal $\mu_i$ in the two phases gives, at $T_m$,

$$k_i=\frac{x_i^s}{x_i^l}=\frac{\gamma_{i0}^l}{\gamma_{i0}^s}\exp\frac{\Delta G_{f,i}}{RT_m},\qquad \Delta G_{f,i}=G_i^l-G_i^s.$$

The activity-coefficient ratios and $\Delta G_{f,i}$ in the table are assumed.

| Compound | $n_i$ (mol) | Q atoms $a_i$ | Solute atoms $b_i$ | $\gamma_{i0}^l/\gamma_{i0}^s$ | $\Delta G_{f,i}$ (kJ/mol) | $k_i$ |
|---|---|---|---|---|---|---|
| QA$_2$ | 0.2 | 1 | 2 | 0.05 | 10 | 0.101 |
| QD | 0.2 | 1 | 1 | 0.25 | 5 | 0.356 |
| Q$_3$E | 0.6 | 3 | 1 | 1 | 6 | 1.53 |

## Wrong attempt: every released atom is called foreign

**This section contains an error and ends in a wrong answer.**

The attempt borrows a count from molten salts: a dissolved salt contributes all its ions. It overlooks the condition that none of those ions may already belong to the solvent.

Carried over to the compounds, the count is 3 atoms for QA$_2$, 2 for QD and 4 for Q$_3$E. With $N$ the total amount of atoms, 103.4 mol, the attempt writes

$$x_i^l=\frac{(a_i+b_i)\,n_i}{N}\qquad\textbf{(wrong)}$$

and inserts this in the liquidus formula, which is derived further down:

$$T_m-T_{liq}=\frac{RT_m^2}{\Delta H_f}\sum_i x_i^l(1-k_i).$$

The wrong answer is $T_m-T_{liq}=$ −2.20 K. It places the liquidus above the melting point of pure Q.

## The symptom

**Pause and predict.** Prepare the same melt from the pure elements Q, A, D and E instead of the compounds. Should its liquidus change?

It should not. Both recipes give the same atom fractions, and at fixed pressure the equilibrium liquidus depends on composition, not on the recipe.

Now apply the attempt's own count to the second recipe. All Q atoms arrive as solvent, so the foreign atoms are the added A, D and E. The formula then gives 0.794 K. One melt has received two liquidus temperatures, on opposite sides of $T_m$.

## The faulty line

**Pause and predict.** Which symbol must leave the line marked wrong?

It is $a_i$. A Q atom released by a compound is the same species as a Q atom of the solvent. The mended line is

$$x_i^l=\frac{b_i\,n_i}{N}.$$

The atoms $a_in_i$ remain in the total $N$, but they are solvent.

## The mended derivation

**Step 1: activity of the solvent.** At fixed temperature and pressure, with constant $\gamma_{i0}$, the Gibbs–Duhem equation reads

$$x_Q\,d\ln a_Q=-\sum_i x_i\,d\ln x_i=-\sum_i dx_i=dx_Q.$$

Integration from pure Q gives $a_Q=x_Q=1-\sum_i x_i$ in each phase. The sum runs over species other than Q, and this fixes what "foreign" means.

**Step 2: equilibrium of the solvent.** Equal chemical potentials of Q in liquid and solid require

$$\frac{\Delta G_f(T_{liq})}{RT_{liq}}=\ln\frac{1-\sum_i x_i^s}{1-\sum_i x_i^l},\qquad \Delta G_f=G_Q^l-G_Q^s.$$

**Step 3: expansion.** Since $\Delta G_f(T_m)=0$, the Gibbs–Helmholtz equation turns the left side, to first order in $T_m-T_{liq}$, into

$$\frac{\Delta H_f\,(T_m-T_{liq})}{RT_m^2}.$$

To first order in the solutes, the right side is $\sum_i(x_i^l-x_i^s)$. Insert $x_i^s=k_ix_i^l$:

$$\boxed{T_m-T_{liq}=\frac{RT_m^2}{\Delta H_f}\sum_i x_i^l(1-k_i)}$$

Taking $k_i$ at $T_m$ suffices here. The shift $T_m-T_{liq}$ is itself of first order, so the resulting change in $k_ix_i^l$ is of second order.

At the liquidus the amount of crystal vanishes, so $x_i^l$ is the composition of the whole melt.

**Pause and predict.** Which solute raises the liquidus?

Solute E does, because $k_E>1$ makes its term negative. The crystal takes up a larger fraction of E than the melt holds. To this order the terms add, and each contains the amount and partition coefficient of one solute.

## Size of the error

Here are the contributions to $T_m-T_{liq}$ under the two counts:

| Solute | Correct count (K) | Wrong count (K) |
|---|---|---|
| A | 1.67 | 2.51 |
| D | 0.599 | 1.20 |
| E | −1.47 | −5.90 |
| Sum | 0.794 | −2.20 |

The wrong count multiplies each term by $(a_i+b_i)/b_i$, which is 3/2 for A, 2 for D and 4 for E. The term that raises the liquidus is therefore inflated most, and the sum changes sign.

The correct liquidus of the model lies 0.794 K below $T_m$. The wrong one is too high by

$$\frac{RT_m^2}{\Delta H_f}\sum_i\frac{a_in_i}{N}(k_i-1),$$

which amounts to 2.99 K.

The expansion can be checked by solving the equation of Step 2 directly, with $\Delta H_f$ and $k_i$ held constant. This gives a lowering of 0.803 K, against 0.794 K from the boxed formula.

## The same count in a salt with a common ion

Take a molten solvent salt MX with singly charged ions, in equilibrium with pure solid MX. Assume Temkin's ideal mixing: the activity of MX is the fraction of M among the cations times the fraction of X among the anions.

**Pause and predict.** Let a mole fraction $y$ of the salt LX dissolve, also with singly charged ions. Does it count once or twice?

The anions are still all X, so

$$a_{MX}=(1-y)\cdot 1,\qquad -\ln a_{MX}\approx y.$$

It counts once. A salt LZ, which shares no ion with MX, gives

$$a_{MX}=(1-y)^2,\qquad -\ln a_{MX}\approx 2y.$$

It counts twice. With a pure solid, Steps 2 and 3 give a lowering of $(RT_m^2/\Delta H_f)(-\ln a_{MX})$, where $T_m$ and $\Delta H_f$ now belong to MX. Counting both ions of LX would thus double its first-order freezing-point depression.

The rule is the same in both melts: list the species of the pure solvent first, then count the dissolved particles that are not on that list.